# A failing check and its repair

Subject: What the Slope of a Compensated Freeze-Out Plot Measures.

```python
"""Result under test: in compensated freeze-out the slope
    S = -d ln n / d(1/kT) = E + (3/2) kT,
and at any carrier density n
    S = (E + 1.5 kT - X) / (1 + n/(n+Na) + n/(Nd-Na-n)).
n: band electron density, E: donor binding energy, Nd, Na: donor and acceptor
densities, X: mean excitation energy of the bound electron (0 for one level).
The reference side solves charge neutrality with a Fermi-Dirac band integral
and explicit donor states, then differentiates ln n numerically.
Energies in eV, temperatures in K, densities in cm^-3.
Material parameters are rough typical values for nitrogen in 4H-SiC.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq

KB = pc["Boltzmann constant in eV/K"][0]
HARTREE = pc["Hartree energy in eV"][0]
BOHR_CM = pc["Bohr radius"][0] * 100.0

MASSES = np.array([0.58, 0.31, 0.33])   # electron masses along ellipsoid axes
VALLEYS = 3
M_DOS = np.prod(MASSES) ** (1 / 3)
E_HEX, E_CUB = 0.06, 0.12               # binding energies on the two sites
N_HEX, N_CUB, N_ACC = 1e15, 1e15, 2e14
SPLIT = 0.008                           # valley-orbit splitting, hexagonal site
KAPPA = 10.0                            # static dielectric constant

Y = np.linspace(0.0, 9.0, 451)          # y^2 = kinetic energy / kT
DY = Y[1] - Y[0]


def band_density(eta, T):
    """Density-of-states integral with Fermi function; eta = mu/kT."""
    t = KB * T / HARTREE
    integral = np.sum(2 * Y**2 / (np.exp(Y**2 - eta) + 1)) * DY
    dos = VALLEYS * np.sqrt(2) * M_DOS**1.5 / np.pi**2
    return dos * t**1.5 * integral / BOHR_CM**3


def ionised(eta, T, donors):
    """donors: list of (density, [(binding energy, multiplicity), ...])."""
    total = 0.0
    for density, states in donors:
        z = sum(g * np.exp(eta + e / (KB * T)) for e, g in states)
        total += density / (1 + z)
    return total


def solve(T, donors, na):
    """Return n and mu (from the band edge) from charge neutrality."""
    def imbalance(eta):
        return np.log(band_density(eta, T) + na) - np.log(ionised(eta, T, donors))
    eta = brentq(imbalance, -80.0, 0.0, xtol=1e-13)
    return band_density(eta, T), eta * KB * T


def slope(T, donors, na, h=1e-3):
    """Central difference of -ln n with respect to 1/kT."""
    up = np.log(solve(T / (1 + h), donors, na)[0])
    down = np.log(solve(T / (1 - h), donors, na)[0])
    return -(up - down) * KB * T / (2 * h)


def nc_formula(T):
    t = KB * T / HARTREE
    return 2 * VALLEYS * (M_DOS * t / (2 * np.pi)) ** 1.5 / BOHR_CM**3


def n_formula(T, e, nd, na, g=2.0):
    n1 = nc_formula(T) / g * np.exp(-e / (KB * T))
    b = na + n1
    return 2 * n1 * (nd - na) / (b + np.sqrt(b * b + 4 * n1 * (nd - na)))


def slope_formula(T, e, nd, na, g=2.0, excitation=0.0):
    n = n_formula(T, e, nd, na, g)
    return (e + 1.5 * KB * T - excitation) / (1 + n / (n + na) + n / (nd - na - n))


single = [(N_HEX, [(E_HEX, 2)])]
T_MID, T_LOW, T_HIGH = 45.0, 40.0, 50.0
kt = KB * T_MID

# Band: sum over the anisotropic k-space against the closed form of Nc.
t_au = kt / HARTREE
nc_k = 2 * VALLEYS / (2 * np.pi) ** 3 / BOHR_CM**3
for mass in MASSES:
    k = np.linspace(-10, 10, 2001) * np.sqrt(mass * t_au)
    nc_k *= np.sum(np.exp(-k**2 / (2 * mass * t_au))) * (k[1] - k[0])
assert abs(nc_k / nc_formula(T_MID) - 1) < 1e-9

# Mean kinetic energy of the band electrons from the distribution.
boltz = Y**2 * np.exp(-Y**2)
kinetic = kt * np.sum(Y**2 * boltz) / np.sum(boltz)
assert abs(kinetic / (1.5 * kt) - 1) < 1e-9

# General density and slope: freeze-out, crossover, exhaustion, few acceptors.
for T, na in [(40, N_ACC), (50, N_ACC), (70, N_ACC), (150, N_ACC),
              (45, 1e10), (45, 1e13), (60, 7e14)]:
    n_ref = solve(T, single, na)[0]
    assert abs(n_ref / n_formula(T, E_HEX, N_HEX, na) - 1) < 1e-5
    assert abs(slope(T, single, na) - slope_formula(T, E_HEX, N_HEX, na)) < 2e-6

# Freeze-out limits of density, Fermi level and slope.
n_low, mu_low = solve(T_LOW, single, N_ACC)
n_limit = (nc_formula(T_LOW) / 2 * np.exp(-E_HEX / (KB * T_LOW))
           * (N_HEX - N_ACC) / N_ACC)
mu_limit = -E_HEX + KB * T_LOW * np.log((N_HEX - N_ACC) / (2 * N_ACC))
assert abs(n_low / n_limit - 1) < 2e-3
assert abs(mu_low - mu_limit) < 1e-5
assert abs(slope(T_LOW, single, N_ACC) - E_HEX - 1.5 * KB * T_LOW) < 1e-4

# Few acceptors: half the energy.
NA_FEW = 1e10
n_few = solve(T_MID, single, NA_FEW)[0]
s_few = slope(T_MID, single, NA_FEW)
assert abs(s_few / (0.5 * (E_HEX + 1.5 * kt)) - 1) < 0.02

# Finite temperature window and the two corrected plots.
temps = np.linspace(T_LOW, T_HIGH, 11)
beta = 1 / (KB * temps)
n_data = np.array([solve(T, single, N_ACC)[0] for T in temps])
n1_data = n_data * (n_data + N_ACC) / (N_HEX - N_ACC - n_data)


def end_slope(values):
    return -(values[-1] - values[0]) / (beta[-1] - beta[0])


t_eff = np.log(T_HIGH / T_LOW) / (1 / T_LOW - 1 / T_HIGH)
ends_n = end_slope(np.log(n_data))
ends_n1 = end_slope(np.log(n1_data))
assert abs(ends_n1 - E_HEX - 1.5 * KB * t_eff) < 1e-6
assert abs(ends_n - E_HEX - 1.5 * KB * t_eff) < 5e-4
fit_naive = -np.polyfit(beta, np.log(n_data), 1)[0]
fit_t32 = -np.polyfit(beta, np.log(n_data * temps**-1.5), 1)[0]
fit_full = -np.polyfit(beta, np.log(n1_data * temps**-1.5), 1)[0]
assert abs(fit_full - E_HEX) < 1e-6
assert abs(fit_t32 - E_HEX) < 5e-4 < fit_naive - E_HEX

# Using the slope as the binding energy at the same temperature.
n_mid, mu_mid = solve(T_MID, single, N_ACC)
s_mid = slope(T_MID, single, N_ACC)
n_wrong = solve(T_MID, [(N_HEX, [(E_HEX + 1.5 * kt, 2)])], N_ACC)[0]
assert abs(n_mid / n_wrong / np.exp(1.5) - 1) < 0.01

# Neglected: deeper donors on the cubic site.
both = single + [(N_CUB, [(E_CUB, 2)])]
s_both = slope(T_MID, both, N_ACC)
assert abs(s_both - s_mid) < 1e-5
NA_MANY, T_DEEP = 1.5e15, 90.0
s_deep = slope(T_DEEP, both, NA_MANY)
assert abs(s_deep - E_CUB - 1.5 * KB * T_DEEP) < 5e-4

# Neglected: valley-orbit excited level (multiplicity 4 with spin).
excited = [(N_HEX, [(E_HEX, 2), (E_HEX - SPLIT, 4)])]
weight = 4 * np.exp(-SPLIT / kt)
mean_exc = SPLIT * weight / (2 + weight)
s_exc = slope(T_MID, excited, N_ACC)
s_exc_formula = slope_formula(T_MID, E_HEX, N_HEX, N_ACC, 2 + weight, mean_exc)
assert abs(s_exc - s_exc_formula) < 2e-6

# Neglected: Coulomb disorder; only a donor-level spread, flat band edge, is tried.
spacing_cm = (4 * np.pi * 2 * N_ACC / 3) ** (-1 / 3)
sigma = HARTREE * BOHR_CM / (KAPPA * spacing_cm)
nodes, weights = np.polynomial.hermite.hermgauss(24)


def broadened(width):
    return [(N_HEX * w / np.sqrt(np.pi), [(E_HEX + np.sqrt(2) * width * x, 2)])
            for x, w in zip(nodes, weights)]


def broad_formula(width):
    return -(1 - 2 * N_ACC / N_HEX) * width**2 / kt


small = 3e-4
shift_small = slope(T_MID, broadened(small), N_ACC) - s_mid
assert abs(shift_small / broad_formula(small) - 1) < 0.05
shift_broad = slope(T_MID, broadened(sigma), N_ACC) - s_mid
assert shift_broad < 0

# Temperature of use.
n_room = solve(300.0, both, N_ACC)[0]
s_room = slope(300.0, both, N_ACC)
assert n_room / (N_HEX + N_CUB - N_ACC) > 0.9

print("INPUTS (rough typical values, N in 4H-SiC)")
print(f"binding energy hexagonal, cubic: {E_HEX:.3f}, {E_CUB:.3f} eV")
print(f"donors per site: {N_HEX:.1e} cm^-3; acceptors: {N_ACC:.1e} cm^-3")
print(f"masses along axes: {MASSES} m_e; valleys: {VALLEYS}")
print(f"density-of-states mass per valley: {M_DOS:.4f} m_e")
print("ONE-LEVEL MODEL, hexagonal donors, g = 2")
for T in (T_LOW, T_MID, T_HIGH):
    n_T, mu_T = solve(T, single, N_ACC)
    print(f"T = {T:.0f} K: kT = {KB*T:.6f} eV, Nc = {nc_formula(T):.4e} cm^-3")
    print(f"  n = {n_T:.4e} cm^-3, n/Na = {n_T/N_ACC:.2e}, mu = {mu_T:.5f} eV")
    print(f"  slope S = {slope(T, single, N_ACC):.5f} eV,"
          f" E + 1.5 kT = {E_HEX + 1.5*KB*T:.5f} eV")
print(f"mean kinetic energy at {T_MID:.0f} K by quadrature: {kinetic:.6f} eV")
print(f"1.5 kT / E at {T_MID:.0f} K: {100*1.5*kt/E_HEX:.2f} percent")
print(f"few acceptors ({NA_FEW:.0e} cm^-3), {T_MID:.0f} K: n = {n_few:.3e} cm^-3")
print(f"  slope = {s_few:.5f} eV; half of E + 1.5 kT = {(E_HEX+1.5*kt)/2:.5f} eV")
print(f"WINDOW {T_LOW:.0f} to {T_HIGH:.0f} K, {len(temps)} equally spaced points")
print(f"effective temperature of end-point slope: {t_eff:.3f} K")
print(f"E + 1.5 k T_eff: {E_HEX + 1.5*KB*t_eff:.5f} eV")
print(f"end-point slope of ln n: {ends_n:.5f} eV; of ln n1: {ends_n1:.5f} eV")
print(f"line fit of ln n: {fit_naive:.5f} eV")
print(f"line fit of ln(n T^-1.5): {fit_t32:.5f} eV")
print(f"line fit of ln(n1 T^-1.5): {fit_full:.5f} eV")
print(f"n(true E)/n(E + 1.5 kT) at {T_MID:.0f} K: {n_mid/n_wrong:.3f};"
      f" e^1.5 = {np.exp(1.5):.3f}")
print(f"NEGLECTED EFFECTS at {T_MID:.0f} K unless stated")
print(f"change of slope from cubic donors: {s_both - s_mid:.1e} eV")
print(f"Na = {NA_MANY:.1e} cm^-3, {T_DEEP:.0f} K, both sites: slope {s_deep:.5f} eV")
print(f"  cubic E + 1.5 kT: {E_CUB + 1.5*KB*T_DEEP:.5f} eV")
print(f"valley-orbit splitting: {SPLIT:.4f} eV; mean excitation: {mean_exc:.5f} eV")
print(f"  slope with excited level: {s_exc:.5f} eV (without: {s_mid:.5f} eV)")
print(f"dielectric constant: {KAPPA:.0f}; charged-centre radius:"
      f" {spacing_cm*1e7:.1f} nm")
print(f"donor-level spread only, flat band edge: sigma {sigma:.5f} eV; slope change: {shift_broad:.5f} eV")
print(f"  small-width formula for that change: {broad_formula(sigma):.5f} eV")
print(f"degeneracy measure n/Nc at {T_HIGH:.0f} K: {n_data[-1]/nc_formula(T_HIGH):.1e}")
print(f"300 K, both sites: n = {n_room:.4e} cm^-3,"
      f" n/(Nd-Na) = {n_room/(N_HEX+N_CUB-N_ACC):.4f}")
print(f"  slope at 300 K: {s_room:.5f} eV")
print("OK")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 101, in <module>
    assert abs(n_ref / n_formula(T, E_HEX, N_HEX, na) - 1) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The density formula treats the band electrons with Boltzmann statistics, while the reference side uses the full Fermi-Dirac integral, so the two differ by a real degeneracy shift of relative size (n/Nc)/2^1.5, divided by the bracket in the slope formula. By estimate this is about 1.3e-5 in the 70 K case, just above the allowed 1e-5: the fault was in the test, which ignored this shift, and not in the freeze-out result. The first-order shift is now derived and included in the tested density, and the tolerance is tightened from 1e-5 to 1e-7 for the same seven cases. The computed and predicted shifts at 70 K are also printed; all other tests are unchanged.

The change:

```diff
@@ -1,6 +1,6 @@
 """Result under test: in compensated freeze-out the slope
     S = -d ln n / d(1/kT) = E + (3/2) kT,
-and at any carrier density n
-    S = (E + 1.5 kT - X) / (1 + n/(n+Na) + n/(Nd-Na-n)).
+and at any non-degenerate carrier density n
+    S = (E + 1.5 kT - X) / D,   D = 1 + n/(n+Na) + n/(Nd-Na-n).
 n: band electron density, E: donor binding energy, Nd, Na: donor and acceptor
 densities, X: mean excitation energy of the bound electron (0 for one level).
@@ -68,4 +68,5 @@
 
 def n_formula(T, e, nd, na, g=2.0):
+    """Density with Boltzmann statistics for the band electrons."""
     n1 = nc_formula(T) / g * np.exp(-e / (KB * T))
     b = na + n1
@@ -73,7 +74,17 @@
 
 
+def divisor(n, nd, na):
+    return 1 + n / (n + na) + n / (nd - na - n)
+
+
 def slope_formula(T, e, nd, na, g=2.0, excitation=0.0):
     n = n_formula(T, e, nd, na, g)
-    return (e + 1.5 * KB * T - excitation) / (1 + n / (n + na) + n / (nd - na - n))
+    return (e + 1.5 * KB * T - excitation) / divisor(n, nd, na)
+
+
+def degeneracy_shift(T, e, nd, na):
+    """First-order change of ln n from Fermi instead of Boltzmann statistics."""
+    n = n_formula(T, e, nd, na)
+    return -n / (2**1.5 * nc_formula(T) * divisor(n, nd, na))
 
 
@@ -96,9 +107,16 @@
 
 # General density and slope: freeze-out, crossover, exhaustion, few acceptors.
+# The density includes the first-order degeneracy shift; the next order is
+# of size (n/Nc)^2, about 1e-8 at most here.
 for T, na in [(40, N_ACC), (50, N_ACC), (70, N_ACC), (150, N_ACC),
               (45, 1e10), (45, 1e13), (60, 7e14)]:
     n_ref = solve(T, single, na)[0]
-    assert abs(n_ref / n_formula(T, E_HEX, N_HEX, na) - 1) < 1e-5
+    log_ratio = np.log(n_ref / n_formula(T, E_HEX, N_HEX, na))
+    assert abs(log_ratio - degeneracy_shift(T, E_HEX, N_HEX, na)) < 1e-7
     assert abs(slope(T, single, na) - slope_formula(T, E_HEX, N_HEX, na)) < 2e-6
+T_DEG = 70.0
+deg_seen = np.log(solve(T_DEG, single, N_ACC)[0]
+                  / n_formula(T_DEG, E_HEX, N_HEX, N_ACC))
+deg_pred = degeneracy_shift(T_DEG, E_HEX, N_HEX, N_ACC)
 
 # Freeze-out limits of density, Fermi level and slope.
@@ -223,4 +241,6 @@
 print(f"  small-width formula for that change: {broad_formula(sigma):.5f} eV")
 print(f"degeneracy measure n/Nc at {T_HIGH:.0f} K: {n_data[-1]/nc_formula(T_HIGH):.1e}")
+print(f"degeneracy shift of ln n at {T_DEG:.0f} K: {deg_seen:.3e},"
+      f" predicted {deg_pred:.3e}")
 print(f"300 K, both sites: n = {n_room:.4e} cm^-3,"
       f" n/(Nd-Na) = {n_room/(N_HEX+N_CUB-N_ACC):.4f}")
```

The mended program passes:

```
INPUTS (rough typical values, N in 4H-SiC)
binding energy hexagonal, cubic: 0.060, 0.120 eV
donors per site: 1.0e+15 cm^-3; acceptors: 2.0e+14 cm^-3
masses along axes: [0.58 0.31 0.33] m_e; valleys: 3
density-of-states mass per valley: 0.3900 m_e
ONE-LEVEL MODEL, hexagonal donors, g = 2
T = 40 K: kT = 0.003447 eV, Nc = 8.9280e+17 cm^-3
  n = 4.9202e+10 cm^-3, n/Na = 2.46e-04, mu = -0.05761 eV
  slope S = 0.06515 eV, E + 1.5 kT = 0.06517 eV
T = 45 K: kT = 0.003878 eV, Nc = 1.0653e+18 cm^-3
  n = 4.0524e+11 cm^-3, n/Na = 2.03e-03, mu = -0.05732 eV
  slope S = 0.06565 eV, E + 1.5 kT = 0.06582 eV
T = 50 K: kT = 0.004309 eV, Nc = 1.2477e+18 cm^-3
  n = 2.2052e+12 cm^-3, n/Na = 1.10e-02, mu = -0.05707 eV
  slope S = 0.06557 eV, E + 1.5 kT = 0.06646 eV
mean kinetic energy at 45 K by quadrature: 0.005817 eV
1.5 kT / E at 45 K: 9.69 percent
few acceptors (1e+10 cm^-3), 45 K: n = 1.002e+13 cm^-3
  slope = 0.03276 eV; half of E + 1.5 kT = 0.03291 eV
WINDOW 40 to 50 K, 11 equally spaced points
effective temperature of end-point slope: 44.629 K
E + 1.5 k T_eff: 0.06577 eV
end-point slope of ln n: 0.06554 eV; of ln n1: 0.06577 eV
line fit of ln n: 0.06557 eV
line fit of ln(n T^-1.5): 0.05979 eV
line fit of ln(n1 T^-1.5): 0.06000 eV
n(true E)/n(E + 1.5 kT) at 45 K: 4.473; e^1.5 = 4.482
NEGLECTED EFFECTS at 45 K unless stated
change of slope from cubic donors: 1.8e-08 eV
Na = 1.5e+15 cm^-3, 90 K, both sites: slope 0.13138 eV
  cubic E + 1.5 kT: 0.13163 eV
valley-orbit splitting: 0.0080 eV; mean excitation: 0.00162 eV
  slope with excited level: 0.06407 eV (without: 0.06565 eV)
dielectric constant: 10; charged-centre radius: 84.2 nm
donor-level spread only, flat band edge: sigma 0.00171 eV; slope change: -0.00044 eV
  small-width formula for that change: -0.00045 eV
degeneracy measure n/Nc at 50 K: 1.8e-06
degeneracy shift of ln n at 70 K: -1.243e-05, predicted -1.243e-05
300 K, both sites: n = 1.7783e+15 cm^-3, n/(Nd-Na) = 0.9879
  slope at 300 K: 0.00181 eV
OK
```
